# Monotone Reconstruction of Depth-Dependent Etch Rate in Ion-Damaged Hafnia: a program that tests the result

```python
"""
Result under test: for surface etching dz/dt = r(z) with r non-increasing in
depth z, thickness readings H_i = h0 - z(t_i) + noise determine a unique
least-squares depth curve with non-increasing, non-negative slopes.  These
slopes against fitted depth recover r(z).  Slopes of straight lines fitted in
time windows give a simultaneous confidence band for the rate.
Symbols: t time (min), z depth (nm), H thickness (nm), r rate (nm/min),
sigma standard deviation of one thickness reading (nm), h0 initial thickness.
All measurements are synthetic; the material parameters are round values.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp

rng = np.random.default_rng(20)
H0, SIGMA = 10.0, 0.05
R_DAMAGED, R_BULK = 2.0, 0.05
CENTRE, WIDTH = 4.0, 0.6
times = np.linspace(0.0, 6.0, 49)
dt = np.diff(times)
n_steps = len(dt)


def damage(z, centre=CENTRE):
    return 1.0 / (1.0 + np.exp((z - centre) / WIDTH))


def rate(z, centre=CENTRE):
    return R_BULK + (R_DAMAGED - R_BULK) * damage(z, centre)


def etch_time(z, centre=CENTRE):
    """Closed form of the integral of 1/r from the surface to depth z."""
    u = np.exp((z - centre) / WIDTH)
    u_surface = np.exp(-centre / WIDTH)
    log_term = np.log((R_DAMAGED + R_BULK * u)
                      / (R_DAMAGED + R_BULK * u_surface))
    return z / R_DAMAGED + WIDTH * (1 / R_BULK - 1 / R_DAMAGED) * log_term


depth_grid = np.linspace(0.0, 9.0, 30001)


def depth_at(t, centre=CENTRE):
    return np.interp(t, etch_time(depth_grid, centre), depth_grid)


def concave_fit(t, thickness):
    """Active-set least squares; returns h0, slopes, depths, slope drops."""
    kernel = np.minimum.outer(t, t[1:])
    columns = kernel - kernel.mean(axis=0)
    target = thickness.mean() - thickness
    norms = np.linalg.norm(columns, axis=0)
    drops = np.zeros(len(t) - 1)
    active = np.zeros(len(drops), dtype=bool)
    for _ in range(2000):
        gradient = columns.T @ (target - columns @ drops) / norms
        gradient[active] = -np.inf
        k = int(np.argmax(gradient))
        if gradient[k] <= 1e-10 * np.linalg.norm(target):
            break
        active[k] = True
        while True:
            trial = np.zeros_like(drops)
            trial[active] = np.linalg.lstsq(
                columns[:, active], target, rcond=None)[0]
            if np.all(trial[active] > 0):
                drops = trial
                break
            bad = active & (trial <= 0)
            step = np.min(drops[bad] / (drops[bad] - trial[bad]))
            drops = drops + step * (trial - drops)
            active &= drops > 1e-13
            drops[~active] = 0.0
    else:
        raise RuntimeError("active-set iteration did not finish")
    slopes = np.cumsum(drops[::-1])[::-1]
    h_start = thickness.mean() + kernel.mean(axis=0) @ drops
    return h_start, slopes, kernel @ drops, drops


def pooled_slopes(values, weights):
    """Weighted pool-adjacent-violators for a non-increasing sequence."""
    blocks = []
    for value, weight in zip(values, weights):
        blocks.append([value, weight, 1])
        while len(blocks) > 1 and blocks[-2][0] < blocks[-1][0]:
            v2, w2, m2 = blocks.pop()
            v1, w1, m1 = blocks.pop()
            blocks.append([(v1 * w1 + v2 * w2) / (w1 + w2),
                           w1 + w2, m1 + m2])
    return np.concatenate([np.full(m, v) for v, _, m in blocks])


# Kinetics: closed form against direct integration of dz/dt = r(z).
true_depth = depth_at(times)
true_rate = rate(true_depth)
ode = solve_ivp(lambda t, z: rate(z), (0, times[-1]), [0.0],
                t_eval=times, rtol=1e-10, atol=1e-12)
ode_gap = np.max(np.abs(ode.y[0] - true_depth))
assert ode_gap < 1e-6
assert np.all(np.diff(true_depth, 2) < 0)

# Exact data must return the profile up to the finite time step.
_, exact_slopes, exact_fit, _ = concave_fit(times, H0 - true_depth)
assert np.max(np.abs(exact_fit - true_depth)) < 1e-6
middle_depth = 0.5 * (exact_fit[1:] + exact_fit[:-1])
exact_error = np.max(np.abs(exact_slopes - rate(middle_depth)))
assert exact_error < 0.01

# One noisy run and its optimality conditions.
thickness = H0 - true_depth + rng.normal(0, SIGMA, len(times))
h_fit, slopes, fit_depth, drops = concave_fit(times, thickness)
residual = h_fit - fit_depth - thickness
kkt = np.minimum.outer(times, times[1:]).T @ residual
assert abs(residual.sum()) < 1e-8
assert kkt.max() < 1e-7 and np.max(np.abs(kkt * drops)) < 1e-7

# Global optimum of a reduced run by enumeration of every constraint face.
few = np.arange(0, 46, 5)
t_few, h_few = times[few], thickness[few]
kernel_few = np.minimum.outer(t_few, t_few[1:])
best_sse, best_curve = np.inf, None
for size in range(len(t_few)):
    for face in itertools.combinations(range(len(t_few) - 1), size):
        design = np.column_stack([np.ones(len(t_few)),
                                  -kernel_few[:, list(face)]])
        coef = np.linalg.lstsq(design, h_few, rcond=None)[0]
        if np.all(coef[1:] >= 0):
            curve = design @ coef
            sse = np.sum((h_few - curve) ** 2)
            if sse < best_sse:
                best_sse, best_curve = sse, curve
h_small, _, z_small, _ = concave_fit(t_few, h_few)
face_gap = np.max(np.abs(h_small - z_small - best_curve))
assert face_gap < 1e-7

# Correlated-increment loss equals thickness loss minimized over h0.
difference = np.diff(np.eye(len(times)), axis=0)
any_slopes = rng.uniform(0, 3, n_steps)
any_depth = np.concatenate([[0.0], np.cumsum(any_slopes * dt)])
misfit = -thickness - any_depth
loss_thickness = np.sum((misfit - misfit.mean()) ** 2)
increment_misfit = -np.diff(thickness) - any_slopes * dt
loss_increment = increment_misfit @ np.linalg.solve(
    difference @ difference.T, increment_misfit)
assert abs(loss_thickness / loss_increment - 1) < 1e-9

# Ordinary pooling against the chord definition of the concave majorant.
depth_data = -thickness
pool = pooled_slopes(np.diff(depth_data) / dt, dt)
pool_curve = depth_data[0] + np.concatenate([[0.0], np.cumsum(pool * dt)])
majorant = depth_data.copy()
for i in range(1, n_steps):
    for j in range(i):
        chord = (depth_data[i + 1:] - depth_data[j]) / (
            times[i + 1:] - times[j])
        majorant[i] = max(majorant[i], np.max(
            depth_data[j] + chord * (times[i] - times[j])))
assert np.max(np.abs(pool_curve - majorant)) < 1e-9

# Straight-line slopes in every time window.
starts, ends, contrasts, slope_se = [], [], [], []
for i in range(n_steps):
    for j in range(i + 1, n_steps + 1):
        centred = times[i:j + 1] - times[i:j + 1].mean()
        spread = centred @ centred
        row = np.zeros(len(times))
        row[i:j + 1] = centred / spread
        starts.append(i)
        ends.append(j)
        contrasts.append(row)
        slope_se.append(SIGMA / np.sqrt(spread))
starts, ends = np.array(starts), np.array(ends)
contrasts, slope_se = np.array(contrasts), np.array(slope_se)
window_exact = contrasts @ true_depth
assert np.all(window_exact <= true_rate[starts] + 1e-6)
assert np.all(window_exact >= true_rate[ends] - 1e-6)
noise = rng.normal(0, SIGMA, (len(times), 4000))
largest = np.max(np.abs(contrasts @ noise) / slope_se[:, None], axis=0)
q95 = np.quantile(largest, 0.95)


def rate_band(measured):
    window_slopes = -contrasts @ measured
    low = np.zeros(len(times))
    high = np.full(len(times), np.inf)
    np.maximum.at(low, starts, window_slopes - q95 * slope_se)
    np.minimum.at(high, ends, window_slopes + q95 * slope_se)
    low = np.maximum.accumulate(low[::-1])[::-1]
    return low, np.minimum.accumulate(high)


# Fresh synthetic measurements.
runs = 300
inside = slice(4, -4)
mid_rate = rate(depth_at(0.5 * (times[1:] + times[:-1])))
test_depths = np.linspace(1.0, 5.0, 81)
raw_sq, pool_sq, fit_sq, profile_sq = [], [], [], []
first_sq, label_sq, pool_curve_sq, fit_curve_sq = [], [], [], []
pool_bias, covered, alarms = [], 0, 0
for _ in range(runs):
    errors = rng.normal(0, SIGMA, len(times))
    measured = H0 - true_depth + errors
    h_run, v_run, z_run, _ = concave_fit(times, measured)
    raw = -np.diff(measured) / dt
    pooled = np.maximum(pooled_slopes(raw, dt), 0.0)
    pooled_h = measured[0] - np.concatenate([[0.0], np.cumsum(pooled * dt)])
    curve_error = h_run - z_run - (H0 - true_depth)
    assert np.linalg.norm(curve_error) <= np.linalg.norm(errors) + 1e-8
    fit_curve_sq.append(np.mean(curve_error ** 2))
    pool_error = pooled_h - (H0 - true_depth)
    pool_curve_sq.append(np.mean(pool_error ** 2))
    pool_bias.append(-np.mean(pool_error))
    raw_sq.append(np.mean((raw - mid_rate)[inside] ** 2))
    pool_sq.append(np.mean((pooled - mid_rate)[inside] ** 2))
    fit_sq.append(np.mean((v_run - mid_rate)[inside] ** 2))
    first_sq.append((v_run[0] - mid_rate[0]) ** 2)
    label_sq.append(np.mean((z_run - true_depth)[inside] ** 2))
    step_index = np.clip(np.searchsorted(z_run, test_depths) - 1,
                         0, n_steps - 1)
    profile_sq.append(np.mean((v_run[step_index] - rate(test_depths)) ** 2))
    low, high = rate_band(measured)
    covered += bool(np.all((low <= true_rate) & (true_rate <= high)))
    alarms += bool(np.any(low > high))


def rms(squares):
    return np.sqrt(np.mean(squares))


coverage, false_alarm = covered / runs, alarms / runs
# Three binomial standard errors below the nominal level.
assert coverage >= 0.95 - 3 * np.sqrt(0.95 * 0.05 / runs)
assert rms(fit_sq) < 0.5 * rms(raw_sq)
assert rms(fit_curve_sq) < rms(pool_curve_sq)
assert np.mean(pool_bias) > 0
assert rms(first_sq) > rms(fit_sq)

# A buried damage peak violates the monotone assumption.
PEAK_DEPTH, PEAK_WIDTH, PEAK_RATE = 2.5, 1.2, 2.0


def buried_rate(z):
    return R_BULK + PEAK_RATE * np.exp(
        -0.5 * ((z - PEAK_DEPTH) / PEAK_WIDTH) ** 2)


buried = solve_ivp(lambda t, z: buried_rate(z), (0, times[-1]), [0.0],
                   t_eval=times, rtol=1e-9, atol=1e-11).y[0]
detected = 0
for _ in range(100):
    low, high = rate_band(H0 - buried + rng.normal(0, SIGMA, len(times)))
    detected += bool(np.any(low > high))
assert detected >= 95

# Sizes of neglected effects for the same example.
LATERAL_SPREAD = 0.3
nodes, weights = np.polynomial.hermite.hermgauss(15)
weights = weights / np.sqrt(np.pi)
centres = CENTRE + np.sqrt(2) * LATERAL_SPREAD * nodes
local_depths = np.array([depth_at(times, c) for c in centres])
local_rates = np.array([rate(z, c) for z, c in zip(local_depths, centres)])
mean_depth, mean_rate = weights @ local_depths, weights @ local_rates
assert np.all(np.diff(mean_depth, 2) < 1e-7)
lateral_error = np.max(np.abs(mean_rate - rate(mean_depth)))
ACTIVATION, TEMPERATURE, TEMP_DRIFT = 0.5, 298.0, 0.5
k_ev = constants.k / constants.e
thermal_error = np.expm1(ACTIVATION / k_ev * (
    1 / TEMPERATURE - 1 / (TEMPERATURE + TEMP_DRIFT)))
DENSITY, MOLAR_MASS, HF_PER_HF_ATOM = 9.7, 210.49, 6
HF_CONC, HF_DIFF, LAYER = 5e-5, 1.5e-5, 1e-2
hf_used = (HF_PER_HF_ATOM * R_DAMAGED * 1e-7 / 60 * DENSITY / MOLAR_MASS)
transport_ratio = hf_used / (HF_DIFF * HF_CONC / LAYER)
OPTICAL_DEFICIT, READING_DRIFT = 0.03, 0.01
optical_error = np.max(OPTICAL_DEFICIT * damage(true_depth) * true_rate)

print(f"Initial thickness {H0:.1f} nm; reading sigma {SIGMA:.3f} nm")
print(f"Readings {len(times)}; interval {60*dt[0]:.1f} s; "
      f"duration {times[-1]:.1f} min")
print(f"Rate limits: damaged {R_DAMAGED:.2f}, bulk {R_BULK:.2f} nm/min")
print(f"Damage centre {CENTRE:.1f} nm; logistic width {WIDTH:.1f} nm")
print(f"True final depth {true_depth[-1]:.3f} nm; "
      f"true final rate {true_rate[-1]:.3f} nm/min")
print(f"Closed form minus integration, largest {ode_gap:.1e} nm")
print(f"Exact-data rate error at mid-depths, largest {exact_error:.4f} nm/min")
print(f"Fit minus face enumeration, largest {face_gap:.1e} nm")
print(f"Increment and thickness losses {loss_increment:.6f}, "
      f"{loss_thickness:.6f} nm^2")
print(f"One run: fitted h0 {h_fit:.3f} nm; "
      f"distinct slopes {np.sum(drops > 0)}")
print(f"Windows {len(starts)}; 95% noise quantile q {q95:.3f}")
print("One run: t(min), z true, z fit(nm), r true, r fit, low, high(nm/min)")
low, high = rate_band(thickness)
for i in (4, 8, 12, 16, 20, 24, 32, 40):
    fitted = 0.5 * (slopes[i - 1] + slopes[i])
    print(f"{times[i]:.2f} {true_depth[i]:.3f} {fit_depth[i]:.3f} "
          f"{true_rate[i]:.3f} {fitted:.3f} {low[i]:.3f} {high[i]:.3f}")
print(f"Synthetic runs {runs}; errors below are root mean square")
print(f"Interior rate, raw quotients {rms(raw_sq):.3f} nm/min")
print(f"Interior rate, ordinary pooling {rms(pool_sq):.3f} nm/min")
print(f"Interior rate, correct fit {rms(fit_sq):.3f} nm/min")
print(f"Recovered r(z), 1 to 5 nm depth {rms(profile_sq):.3f} nm/min")
print(f"First-interval rate, correct fit {rms(first_sq):.3f} nm/min")
print(f"Interior depth label {rms(label_sq):.4f} nm")
print(f"Thickness curve, correct fit {rms(fit_curve_sq):.4f} nm")
print(f"Thickness curve, ordinary pooling {rms(pool_curve_sq):.4f} nm")
print(f"Mean depth bias of ordinary pooling {np.mean(pool_bias):.4f} nm")
print(f"Simultaneous band coverage {100*coverage:.1f} %")
print(f"False monotonicity alarms {100*false_alarm:.1f} %")
print(f"Buried peak: depth {PEAK_DEPTH:.1f}, width {PEAK_WIDTH:.1f} nm; "
      f"surface rate {buried_rate(0):.3f}, peak "
      f"{buried_rate(PEAK_DEPTH):.3f} nm/min")
print(f"Buried peak detected in {detected} of 100 runs")
print(f"Lateral spread {LATERAL_SPREAD:.1f} nm: largest rate error "
      f"{lateral_error:.3f} nm/min")
print(f"Activation {ACTIVATION:.1f} eV, {TEMPERATURE:.0f} K, drift "
      f"{TEMP_DRIFT:.1f} K: rate change {100*thermal_error:.2f} %")
print(f"HF {1000*HF_CONC:.3f} mol/L, diffusion {HF_DIFF:.1e} cm2/s, "
      f"layer {1e4*LAYER:.0f} um")
print(f"Hafnia density {DENSITY:.1f} g/cm3; HF per Hf {HF_PER_HF_ATOM}")
print(f"HF demand over transport limit {100*transport_ratio:.2f} %")
print(f"Optical deficit {100*OPTICAL_DEFICIT:.0f} %: largest rate error "
      f"{optical_error:.3f} nm/min")
print(f"Reading drift {READING_DRIFT:.3f} nm/min: "
      f"{100*READING_DRIFT/R_BULK:.0f} % of bulk rate")
print("verified")
```

It prints:

```
Initial thickness 10.0 nm; reading sigma 0.050 nm
Readings 49; interval 7.5 s; duration 6.0 min
Rate limits: damaged 2.00, bulk 0.05 nm/min
Damage centre 4.0 nm; logistic width 0.6 nm
True final depth 5.527 nm; true final rate 0.192 nm/min
Closed form minus integration, largest 1.5e-08 nm
Exact-data rate error at mid-depths, largest 0.0015 nm/min
Fit minus face enumeration, largest 8.9e-15 nm
Increment and thickness losses 71.128586, 71.128586 nm^2
One run: fitted h0 10.042 nm; distinct slopes 14
Windows 1176; 95% noise quantile q 3.823
One run: t(min), z true, z fit(nm), r true, r fit, low, high(nm/min)
0.50 0.997 1.038 1.987 2.076 1.747 2.451
1.00 1.981 2.041 1.935 1.854 1.571 2.275
1.50 2.906 2.968 1.729 1.854 1.083 2.093
2.00 3.667 3.713 1.289 1.196 0.752 1.894
2.50 4.199 4.264 0.865 0.851 0.465 1.457
3.00 4.560 4.619 0.601 0.709 0.309 0.963
4.00 5.016 5.069 0.353 0.317 0.197 0.552
5.00 5.310 5.373 0.247 0.247 0.084 0.411
Synthetic runs 300; errors below are root mean square
Interior rate, raw quotients 0.559 nm/min
Interior rate, ordinary pooling 0.099 nm/min
Interior rate, correct fit 0.091 nm/min
Recovered r(z), 1 to 5 nm depth 0.112 nm/min
First-interval rate, correct fit 0.257 nm/min
Interior depth label 0.0473 nm
Thickness curve, correct fit 0.0227 nm
Thickness curve, ordinary pooling 0.0584 nm
Mean depth bias of ordinary pooling 0.0494 nm
Simultaneous band coverage 98.7 %
False monotonicity alarms 0.7 %
Buried peak: depth 2.5, width 1.2 nm; surface rate 0.278, peak 2.050 nm/min
Buried peak detected in 100 of 100 runs
Lateral spread 0.3 nm: largest rate error 0.015 nm/min
Activation 0.5 eV, 298 K, drift 0.5 K: rate change 3.32 %
HF 0.050 mol/L, diffusion 1.5e-05 cm2/s, layer 100 um
Hafnia density 9.7 g/cm3; HF per Hf 6
HF demand over transport limit 1.23 %
Optical deficit 3 %: largest rate error 0.060 nm/min
Reading drift 0.010 nm/min: 20 % of bulk rate
verified
```
